# Density of states near zone contact: a metal line with its Fermi level below N

## Problem

A model metal line has a body-centred cubic crystal with an assumed cubic lattice constant $a=$ 0.35 nm and one conduction electron per atom. Treat it as a bulk crystal at zero temperature, with independent electrons of free-electron mass $m$. The $z$ axis points along the reciprocal lattice vector $\mathbf G=(2\pi/a)(1,1,0)$, and the point N lies at $\mathbf G/2$.

The model keeps one pair of Fourier components of the crystal potential,

$$V(z)=2U\cos(Gz),\qquad U=\text{1.0 eV (assumed)}.$$

Energies are measured from the average potential. The density of states $g(E)$ counts both spins, per unit volume and unit energy.

1. Find the energies $E_-$ and $E_+$ of the two bands at N.
2. Derive $g(E)$ below, inside and above the interval from $E_-$ to $E_+$.
3. Find the Fermi energy $E_F$ and $g(E_F)$.
4. Evaluate $g$ at a distance $\delta=$ 20 meV below $E_-$ and above $E_+$, and compare with the leading square-root laws.

## Solution

### Step 1. Mix two waves

Near the plane $k_z=G/2$, keep the plane waves with wave numbers $k_z$ and $k_z-G$. Motion across $z$ is free, so

$$E=\frac{\hbar^2k_\perp^2}{2m}+\varepsilon(k_z).$$

Measure energy and distance from the plane in natural units:

$$E_1=\frac{\hbar^2(G/2)^2}{2m},\qquad u=\frac{U}{E_1},\qquad x=\frac{|k_z-G/2|}{G/2}.$$

The two waves have kinetic energies $E_1(1+x)^2$ and $E_1(1-x)^2$, and $U$ couples them. The eigenvalues of this two-by-two problem are

$$\frac{\varepsilon_\pm}{E_1}=1+x^2\pm\sqrt{4x^2+u^2}.$$

The lower band is assigned to $|k_z|\le G/2$ and the upper band to $G/2\le|k_z|\le G$. For negative $k_z$ the partner wave is $k_z+G$, which gives the mirror image.

**Pause.** What are the energies at N, where $x=0$ and $k_\perp=0$?

They are $E_\mp=E_1\mp U$. With $|\mathbf G|=2\sqrt2\,\pi/a$,

$$G=\text{25.4}\ \text{nm}^{-1},\qquad \frac{\hbar^2}{2m}=\text{0.0381}\ \text{eV nm}^2,$$

$$E_1=\frac{\hbar^2}{2m}\left(\frac G2\right)^2=\text{6.14}\ \text{eV},\qquad u=\text{0.163}.$$

Hence $E_-=$ 5.14 eV and $E_+=$ 7.14 eV. The condition $0<U<E_1$, used below, is satisfied.

### Step 2. Turn the state count into a length

Fix $k_z$ in one band. The states with energy below $E$ fill a disc in the transverse plane, of area

$$\pi k_\perp^2=\frac{2\pi m}{\hbar^2}\,[E-\varepsilon(k_z)]$$

if $E>\varepsilon(k_z)$, and zero otherwise.

**Pause.** How does this area change with $E$? Does the rate depend on $k_z$?

Once a disc exists, its area grows at the constant rate $2\pi m/\hbar^2$, whatever $k_z$ is. With two spins and a density $1/(2\pi)^3$ of wave vectors per unit volume, the number of states per volume below $E$ is

$$n(E)=\frac{2}{(2\pi)^3}\int_{\varepsilon<E}\frac{2\pi m}{\hbar^2}\,[E-\varepsilon(k_z)]\,dk_z .$$

The integrand vanishes where $\varepsilon=E$, so moving limits add nothing to the derivative:

$$g(E)=\frac{dn}{dE}=\frac{m}{2\pi^2\hbar^2}\,L(E).$$

Here $L(E)$ is the total length of $k_z$ on which $\varepsilon(k_z)<E$, summed over the bands. For each band, this length is the $k_z$ extent of the region enclosed by its energy surface within the assigned range.

### Step 3. Find the length

Write $e=E/E_1$ and solve $\varepsilon_\pm=E$ for $x$. Isolating the root and squaring gives

$$(e-1-x^2)^2=4x^2+u^2,$$

with the solutions

$$x^2=e+1\mp\sqrt{4e+u^2}.$$

For $e\ge0$ the solution with the plus sign exceeds 1. It belongs to the lower band, since it makes $e-1-x^2$ negative, but lies outside that band's range $0\le x\le1$. The remaining candidate is

$$s(E)=\sqrt{e+1-\sqrt{4e+u^2}} .$$

The quantity under the outer root is negative exactly when $|e-1|<u$, that is, between $E_-$ and $E_+$.

**Pause.** If the lower band has no crossing at such an energy, is it full or empty along $k_z$?

At $k_z=0$ the lower band has $\varepsilon_-/E_1=2-\sqrt{4+u^2}<0$. An energy in the gap is positive, so the whole interval $-G/2<k_z<G/2$ lies below it. The length is $L=G$.

Now take the three ranges in turn.

- **Below contact, $0\le E\le E_-$.** The lower band crosses $E$ at $x=s$. The enclosed interval runs over $|k_z|<(G/2)(1-s)$, so $L=G(1-s)$.
- **In the gap, $E_-\le E\le E_+$.** The lower band gives $L=G$ and the upper band gives nothing.
- **Above the gap, $E\ge E_+$, while the upper crossing has $s\le1$.** The lower band still gives $G$. The upper band adds a length $(G/2)s$ beyond each of the two planes, so $L=G(1+s)$.

With the plateau value $g_p=mG/(2\pi^2\hbar^2)$ the result is

$$g(E)=\begin{cases}g_p\,[1-s(E)], & 0\le E\le E_-\\[2pt] g_p, & E_-\le E\le E_+\\[2pt] g_p\,[1+s(E)], & E\ge E_+ .\end{cases}$$

Numerically,

$$g_p=\frac{G}{4\pi^2\,(\hbar^2/2m)}=\text{16.9}\ \text{eV}^{-1}\,\text{nm}^{-3}.$$

**Check.** For $u=0$ and $e<1$, $s=1-\sqrt e$. The first line becomes $g_p\sqrt e=mk/(\pi^2\hbar^2)$ with $k=\sqrt{2mE}/\hbar$, the free-electron density of states.

### Step 4. Look closely at the two edges

**Pause.** $s$ vanishes at both edges. Does $g$ meet the plateau with a finite slope?

Expand $s^2$ to first order. Its derivative with respect to $e$ is $1-2/\sqrt{4e+u^2}$, and the inner root equals $2-u$ at $E_-$ and $2+u$ at $E_+$. The derivatives are therefore $-u/(2-u)$ and $u/(2+u)$. Restoring units gives

$$g\simeq g_p\left[1-\sqrt{\frac{U\,(E_--E)}{E_1(2E_1-U)}}\right]\quad(E\to E_-\text{ from below}),$$

$$g\simeq g_p\left[1+\sqrt{\frac{U\,(E-E_+)}{E_1(2E_1+U)}}\right]\quad(E\to E_+\text{ from above}).$$

In both cases $g$ is continuous, while its slope grows as the inverse square root of the distance to the edge. The slope is thus $+\infty$ on the outer side of each edge and zero on the gap side.

### Step 5. Place the Fermi level

A body-centred cubic cell holds two atoms, so the electron density is

$$n=\frac{2}{a^3}=\text{46.6}\ \text{nm}^{-3}.$$

Assume that $E_F$ lies between 0 and $E_-$, to be checked at the end. The count of Step 2, with both signs of $k_z$ included, becomes $n=g_pE_1\Phi(e_F)$, where $e_F=E_F/E_1$ and

$$\Phi(e)=\int_s^1\left[e-1-x^2+\sqrt{4x^2+u^2}\right]dx .$$

Integration gives

$$\Phi(e)=(e-1)(1-s)-\frac{1-s^3}{3}+P(1)-P(s),$$

$$P(x)=\frac x2\sqrt{4x^2+u^2}+\frac{u^2}{4}\,\operatorname{arsinh}\frac{2x}{u}.$$

The required value is $\Phi(e_F)=n/(g_pE_1)=$ 0.4502.

Start from free electrons of the same density. Their Fermi wave number is $k_0=(3\pi^2n)^{1/3}=$ 11.1 nm⁻¹, which gives $e_0=[k_0/(G/2)]^2=$ 0.7697.

**Pause.** The potential lowers the states of the lower band near the plane. Will $\Phi(e_0)$ be too large or too small?

It is too large: $\Phi(e_0)=$ 0.4646. The Fermi level must therefore move down. Because $dn/dE=g$, the derivative of $\Phi$ is $1-s$, and one Newton step gives

$$e_1=e_0-\frac{\Phi(e_0)-n/(g_pE_1)}{1-s(e_0)}=\text{0.7538}.$$

Solving the equation numerically gives $e_F=$ 0.7537, so

$$E_F=e_FE_1=\text{4.63}\ \text{eV}.$$

This lies 0.512 eV below $E_-$, which confirms the assumed range. The Fermi surface does not touch the planes: its furthest point along $z$ stops at a distance $s(E_F)\,G/2=$ 1.25 nm⁻¹ from N.

**Pause.** Does the approach to contact raise or lower the density of states at the Fermi level, compared with free electrons of the same density?

With $s(E_F)=$ 0.0988,

$$g(E_F)=g_p\,[1-s(E_F)]=\text{15.2}\ \text{eV}^{-1}\,\text{nm}^{-3}.$$

Free electrons of density $n$ have $mk_0/(\pi^2\hbar^2)=$ 14.8 eV⁻¹ nm⁻³. The potential raises the value by 2.73 percent. Although $E_F$ is lower, the energy surface extends further towards the planes, and $g$ measures that extent.

### Step 6. Evaluate both sides of the gap

Insert $E=E_--\delta$ and $E=E_++\delta$ into the full formula and into the edge laws. All densities of states are in eV⁻¹ nm⁻³.

| Energy | $E$ (eV) | $g$, full formula | $g$, edge law |
|---|---:|---:|---:|
| $E_--\delta$ | 5.12 | 16.590 | 16.592 |
| in the gap | from 5.14 to 7.14 | 16.879 | – |
| $E_++\delta$ | 7.16 | 17.144 | 17.143 |

At these two energies the edge laws agree with the full formula to better than one part in a thousand.

## Answer

For this model line, the bands at N lie at $E_-=$ 5.14 eV and $E_+=$ 7.14 eV. The Fermi energy is 4.63 eV, below contact, with $g(E_F)=$ 15.2 eV⁻¹ nm⁻³. The density of states climbs to the plateau $mG/(2\pi^2\hbar^2)$ with infinite slope at $E_-$, stays flat through the gap, and leaves it with infinite slope at $E_+$. These results hold for one pair of planes, free transverse motion, two mixed waves and $0<U<E_1$.